# Why Ideal Parallel Conductors Obey LC = με: test program

```python
# RESULT UNDER TEST: for ideal parallel conductors in one homogeneous medium the
# per-length matrices obey L C = mu eps * identity for every cross-section.
# C: charge = C * voltage, L: flux linkage = L * current, both against the frame.
# C is found from the electric potential with fixed values on the metal.
# L is found from a magnetic field H with given circulation around each wire and
# no normal component on metal; the linkage is the flux through a cut to the frame.
# Lengths of the layout are in micrometres; matrices are in SI units per metre.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu, eigsh
from scipy.ndimage import binary_erosion
from scipy.special import ive
from scipy.constants import mu_0, epsilon_0, c as c_light

WIDTH, HEIGHT = 16.0, 8.0
# (wire number, x0, x1, y0, y1); wire 2 is stepped
BLOCKS = [(1, 3.0, 5.0, 3.0, 5.0), (2, 7.0, 8.2, 3.0, 4.0),
          (2, 6.6, 8.6, 4.0, 5.0), (3, 10.0, 13.0, 4.0, 5.0)]
N = 3
kappa, kappa_cap = 2.7, 5.0          # rough: low-k glass, capping layer
cap_bottom, cap_top = 5.0, 5.2
rho = 2.0e-8                         # ohm m, rough for wide copper lines
loss_tangent = 0.01                  # rough
recess = 0.2                         # wall displacement, half a skin depth


def layout(step):
    lab = np.zeros((round(HEIGHT / step), round(WIDTH / step)), dtype=int)
    for k, x0, x1, y0, y1 in BLOCKS:
        lab[round(y0 / step):round(y1 / step), round(x0 / step):round(x1 / step)] = k
    return lab


def move_walls_back(lab, m):
    """Shrink every wire and enlarge the frame by m cells on each side."""
    out = np.zeros((lab.shape[0] + 2 * m, lab.shape[1] + 2 * m), dtype=int)
    for k in range(1, N + 1):
        small = binary_erosion(lab == k, np.ones((3, 3)), iterations=m)
        out[m:-m, m:-m][small] = k
    return out


def gradient(shape):
    ny, nx = shape
    def diff(n):
        return sp.diags([-np.ones(n), np.ones(n)], [0, 1], shape=(n, n + 1))
    return sp.vstack([sp.kron(sp.identity(ny + 1), diff(nx)),
                      sp.kron(diff(ny), sp.identity(nx + 1))]).tocsr()


def edge_weights(cell_weight):
    p = np.pad(np.asarray(cell_weight, dtype=float), 1)
    wx = 0.5 * (p[:-1, 1:-1] + p[1:, 1:-1])
    wy = 0.5 * (p[1:-1, :-1] + p[1:-1, 1:])
    return np.concatenate([wx.ravel(), wy.ravel()])


def cells_at_nodes(mask):
    """Number of cells of the mask that touch each node."""
    p = np.pad(mask.astype(float), 1)
    return (p[:-1, :-1] + p[1:, :-1] + p[:-1, 1:] + p[1:, 1:]).ravel()


def frame_nodes(shape):
    f = np.ones((shape[0] + 1, shape[1] + 1), dtype=bool)
    f[1:-1, 1:-1] = False
    return f.ravel()


def stiffness(G, w):
    return (G.T @ sp.diags(w) @ G).tocsr()


def solve(K, b):
    lu = splu(K.tocsc(), permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options=dict(SymmetricMode=True))
    return lu.solve(np.ascontiguousarray(b))


def capacitance(lab, rel_eps):
    K = stiffness(gradient(lab.shape), edge_weights(rel_eps * (lab == 0)))
    V = np.array([cells_at_nodes(lab == k) > 0 for k in range(1, N + 1)]).T.astype(float)
    free = ~(frame_nodes(lab.shape) | (V.sum(axis=1) > 0))
    phi = V.copy()
    phi[free] = solve(K[free][:, free], -(K @ V)[free])
    return epsilon_0 * V.T @ (K @ phi)       # total charge on each wire


def inductance(lab):
    G, w = gradient(lab.shape), edge_weights(lab == 0)
    nx = lab.shape[1]
    t = np.zeros((G.shape[0], N))            # unit circulation around wire k
    for k in range(1, N + 1):
        bottom = np.where((lab == k).any(axis=1))[0][0]
        cols = np.where(lab[bottom] == k)[0]
        t[np.arange(bottom + 1) * nx + cols[len(cols) // 2], k - 1] = 1.0
    K = stiffness(G, w)
    active = K.diagonal() > 0
    active[0] = False                        # fixes the free constant
    chi = np.zeros((G.shape[1], N))
    chi[active] = solve(K[active][:, active], (G.T @ (w[:, None] * t))[active])
    H = t - G @ chi
    return mu_0 * (w[:, None] * t).T @ H     # flux through the cut below wire i


def inductance_uniform_current(lab):
    K = stiffness(gradient(lab.shape), edge_weights(np.ones(lab.shape)))
    load = np.array([cells_at_nodes(lab == k) / 4 / (lab == k).sum()
                     for k in range(1, N + 1)]).T
    free = ~frame_nodes(lab.shape)
    return mu_0 * load[free].T @ solve(K[free][:, free], load[free])


def extrapolate(coarse, fine):
    """Error of the energy at a 270 degree field corner falls as step**(4/3)
    in a uniform dielectric. With a layer boundary at the corner the power
    differs, and the extrapolation is only approximate."""
    return fine + (fine - coarse) / (2 ** (4 / 3) - 1)


def eff_kappa(L, C):
    return np.sort(np.linalg.eigvals(L @ C).real) * c_light ** 2


# ---- L and C of the layout on three grids -----------------------------------
steps = [0.2, 0.1, 0.05]
Cs = [capacitance(layout(s), kappa) for s in steps]
Ls = [inductance(layout(s)) for s in steps]
excess = [eff_kappa(L, C) / kappa - 1 for L, C in zip(Ls, Cs)]
for e in excess:
    assert e.min() > 0                       # both matrices are upper bounds
for e0, e1 in zip(excess[:-1], excess[1:]):
    assert 2.0 < e0.max() / e1.max() < 4.0
assert excess[-1].max() < 0.03
C, L = extrapolate(Cs[1], Cs[2]), extrapolate(Ls[1], Ls[2])
target = kappa / c_light ** 2
error = np.abs(L @ C / target - np.eye(N)).max()
assert error < 3e-3                          # left-over grid error
assert np.allclose(C, C.T, rtol=1e-6) and np.allclose(L, L.T, rtol=1e-6)
assert np.linalg.eigvalsh(C).min() > 0

# ---- other shapes: all walls moved back -------------------------------------
moved = [move_walls_back(layout(s), round(recess / s)) for s in steps[1:]]
C_moved = extrapolate(*[capacitance(m, kappa) for m in moved])
L_moved = extrapolate(*[inductance(m) for m in moved])
error_moved = np.abs(L_moved @ C_moved / target - np.eye(N)).max()
assert error_moved < 3e-3
assert L_moved[0, 0] / L[0, 0] > 1.03        # the shapes do differ

# ---- open line: two unequal round wires, carrying +1 and -1 -----------------
ra, rb, dist = 1.0, 2.0, 5.0
ang_s = 2 * np.pi * np.arange(40) / 40
ang_p = 2 * np.pi * np.arange(160) / 160
src = np.concatenate([0.5 * ra * np.exp(1j * ang_s), dist + 0.5 * rb * np.exp(1j * ang_s)])
pts = np.concatenate([ra * np.exp(1j * ang_p), dist + rb * np.exp(1j * ang_p)])
normal = np.concatenate([np.exp(1j * ang_p)] * 2)


def line_field(z):                           # Bx + i By over mu, unit line currents
    return 1j / (2 * np.pi * np.conj(z[:, None] - src[None, :]))


rows = (line_field(pts) * np.conj(normal)[:, None]).real
sums = np.kron(np.eye(2), np.ones(40))
currents = np.linalg.lstsq(np.vstack([rows, sums]),
                           np.concatenate([np.zeros(320), [1.0, -1.0]]), rcond=None)[0]
gx, gw = np.polynomial.legendre.leggauss(40)
gap = dist - ra - rb
xs = ra + gap * (gx + 1) / 2
L_open = gap / 2 * gw @ (line_field(xs + 0j).imag @ currents)
L_open_formula = np.arccosh((dist**2 - ra**2 - rb**2) / (2 * ra * rb)) / (2 * np.pi)
assert abs(L_open / L_open_formula - 1) < 1e-5

# ---- layered dielectric: capping layer on the wire tops ---------------------
C_cap = []
for s in steps[1:]:
    eps_map = np.full(layout(s).shape, kappa)
    eps_map[round(cap_bottom / s):round(cap_top / s)] = kappa_cap
    C_cap.append(capacitance(layout(s), eps_map))
k_hom, k_cap = eff_kappa(L, C), eff_kappa(L, extrapolate(*C_cap))
assert kappa * 1.003 < k_cap.min() and k_cap.max() < kappa_cap
assert np.ptp(k_cap) > 3 * np.ptp(k_hom)     # the modes split

# ---- current that fills the wires -------------------------------------------
L_dc = inductance_uniform_current(layout(steps[-1]))
assert np.linalg.eigvalsh(L_dc - L).min() > 0
k_dc = eff_kappa(L_dc, C)

# ---- thin skin: walls moved back by half a skin depth -----------------------
def skin_rule_ratio(delta):
    """Rule / exact for a round wire of radius 1: inductance, resistance."""
    z = (1 + 1j) / delta
    exact = z * ive(0, z) / ive(1, z) * delta**2 / (4 * np.pi)
    rule = np.log(1 / (1 - delta / 2)) / (2 * np.pi)
    return rule / exact.imag, rule / exact.real


assert max(abs(r - 1) for r in skin_rule_ratio(0.05)) < 0.02
delta = 2 * recess * 1e-6
f_skin = rho / (np.pi * mu_0 * delta**2)
dL = L_moved - L
R_skin = 2 * np.pi * f_skin * dL
rule_L, rule_R = skin_rule_ratio(delta / 1e-6)
area1 = (layout(0.1) == 1).sum() * (0.1e-6) ** 2
R_dc = rho / area1
f_cross = R_dc / (2 * np.pi * L_dc[0, 0])

# ---- first mode with a longitudinal magnetic field --------------------------
def first_cutoff(step):
    lab = layout(step)
    K = stiffness(gradient(lab.shape), edge_weights(lab == 0))
    mass = cells_at_nodes(lab == 0) * step**2 / 4
    on = mass > 0
    k2 = eigsh(K[on][:, on].tocsc(), k=2, M=sp.diags(mass[on]).tocsc(), sigma=-0.01,
               which="LM", return_eigenvectors=False)
    return c_light / np.sqrt(kappa) * np.sqrt(k2.max()) * 1e6 / (2 * np.pi)


f_cut, f_cut_coarse = first_cutoff(0.1), first_cutoff(0.2)
assert f_cut > 20 * f_skin

# ---- numbers for the text ---------------------------------------------------
def show(name, M, fmt="{:9.3f}"):
    for i, row in enumerate(M):
        print(f"{name} row {i + 1}:", " ".join(fmt.format(x) for x in row))


v = c_light / np.sqrt(kappa)
print(f"frame {WIDTH} x {HEIGHT} um, kappa = {kappa}")
for b in BLOCKS:
    print(f"wire {b[0]} block: x {b[1]} to {b[2]} um, y {b[3]} to {b[4]} um")
show("C (fF/mm)", C * 1e12)
show("L (pH/mm)", L * 1e9)
show("L C (ps^2/mm^2)", L @ C * 1e18)
print(f"mu eps = {target * 1e18:.3f} ps^2/mm^2")
print(f"speed = {v:.4e} m/s, delay = {1e9 / v:.3f} ps/mm")
print(f"largest entry of |LC/(mu eps) - 1|, extrapolated: {error:.1e}")
for s, e, Ck, Lk in zip(steps, excess, Cs, Ls):
    print(f"step {s} um: C11 {Ck[0, 0] * 1e12:.3f} fF/mm, L11 {Lk[0, 0] * 1e9:.3f} pH/mm,"
          f" eig-1: {e.min():.5f} to {e.max():.5f}")
print(f"shift finest grid to extrapolated: C11 {100 * (C[0, 0] / Cs[2][0, 0] - 1):.3f} %,"
      f" L11 {100 * (L[0, 0] / Ls[2][0, 0] - 1):.3f} %")
print("self impedances v*L_ii (ohm):", " ".join(f"{x:.2f}" for x in v * np.diag(L)))
print(f"walls moved back {recess} um: C11 {C_moved[0, 0] * 1e12:.3f} fF/mm,"
      f" L11 {L_moved[0, 0] * 1e9:.3f} pH/mm, LC error {error_moved:.1e}")
print(f"open round pair, radii {ra}, {rb}, distance {dist}: L/mu = {L_open:.7f},"
      f" eps/C = {L_open_formula:.7f}")
print(f"cap layer kappa {kappa_cap}, y {cap_bottom} to {cap_top} um:")
print("  effective kappa of modes:", " ".join(f"{x:.4f}" for x in k_cap))
print("  same without cap layer:  ", " ".join(f"{x:.4f}" for x in k_hom))
print("uniform current, L_ii (pH/mm):", " ".join(f"{x:.2f}" for x in np.diag(L_dc) * 1e9))
print("  eigenvalues of L_dc C c^2:", " ".join(f"{x:.4f}" for x in k_dc))
print(f"resistivity {rho * 1e8:.1f} uohm cm, wire 1 dc resistance {R_dc * 1e-3:.3f} ohm/mm")
print(f"wire 1: R_dc = omega L_dc at {f_cross * 1e-9:.3f} GHz")
print(f"skin depth {delta * 1e6:.2f} um at {f_skin * 1e-9:.2f} GHz")
print(f"  wire 1 estimated added inductance {dL[0, 0] * 1e9:.2f} pH/mm = {100 * dL[0, 0] / L[0, 0]:.2f} % of L11")
print(f"  wire 1 estimated resistance with frame {R_skin[0, 0] * 1e-3:.3f} ohm/mm")
print(f"  rule/exact, round wire of 1 um radius: L {rule_L:.3f}, R {rule_R:.3f}")
print(f"dielectric G/(omega C) = {loss_tangent} (rough input),"
      f" metal R/(omega L) = {dL[0, 0] / L[0, 0]:.4f}")
print(f"first non-TEM cutoff {f_cut * 1e-12:.3f} THz (step 0.2 um: {f_cut_coarse * 1e-12:.3f} THz)")
print("all tests passed")
```

Running it gives:

```
frame 16.0 x 8.0 um, kappa = 2.7
wire 1 block: x 3.0 to 5.0 um, y 3.0 to 5.0 um
wire 2 block: x 7.0 to 8.2 um, y 3.0 to 4.0 um
wire 2 block: x 6.6 to 8.6 um, y 4.0 to 5.0 um
wire 3 block: x 10.0 to 13.0 um, y 4.0 to 5.0 um
C (fF/mm) row 1:   126.807   -39.759    -0.429
C (fF/mm) row 2:   -39.759   131.911   -37.798
C (fF/mm) row 3:    -0.429   -37.798   121.003
L (pH/mm) row 1:   264.556    87.874    28.387
L (pH/mm) row 2:    87.874   279.317    87.563
L (pH/mm) row 3:    28.387    87.563   275.724
L C (ps^2/mm^2) row 1:    30.041     0.000    -0.000
L C (ps^2/mm^2) row 2:     0.000    30.042     0.000
L C (ps^2/mm^2) row 3:    -0.000     0.000    30.041
mu eps = 30.042 ps^2/mm^2
speed = 1.8245e+08 m/s, delay = 5.481 ps/mm
largest entry of |LC/(mu eps) - 1|, extrapolated: 3.6e-06
step 0.2 um: C11 128.273 fF/mm, L11 266.986 pH/mm, eig-1: 0.01282 to 0.03669
step 0.1 um: C11 127.386 fF/mm, L11 265.522 pH/mm, eig-1: 0.00507 to 0.01446
step 0.05 um: C11 127.037 fF/mm, L11 264.939 pH/mm, eig-1: 0.00201 to 0.00572
shift finest grid to extrapolated: C11 -0.181 %, L11 -0.145 %
self impedances v*L_ii (ohm): 48.27 50.96 50.31
walls moved back 0.2 um: C11 101.392 fF/mm, L11 323.163 pH/mm, LC error 1.0e-05
open round pair, radii 1.0, 2.0, distance 5.0: L/mu = 0.3648518, eps/C = 0.3648518
cap layer kappa 5.0, y 5.0 to 5.2 um:
  effective kappa of modes: 2.7813 2.8280 2.8653
  same without cap layer:   2.7000 2.7000 2.7000
uniform current, L_ii (pH/mm): 330.57 363.20 334.86
  eigenvalues of L_dc C c^2: 3.1305 3.4988 3.8129
resistivity 2.0 uohm cm, wire 1 dc resistance 5.000 ohm/mm
wire 1: R_dc = omega L_dc at 2.407 GHz
skin depth 0.40 um at 31.66 GHz
  wire 1 estimated added inductance 58.61 pH/mm = 22.15 % of L11
  wire 1 estimated resistance with frame 11.660 ohm/mm
  rule/exact, round wire of 1 um radius: L 1.175, R 0.927
dielectric G/(omega C) = 0.01 (rough input), metal R/(omega L) = 0.2215
first non-TEM cutoff 5.295 THz (step 0.2 um: 5.301 THz)
all tests passed
```
